# How does ALD penetration depth change from molecular to continuum diffusion?

## Question

I want to line the pores of a glass microchannel plate, intended as a through-glass interposer, with an oxide film by atomic layer deposition. The pores are 10 µm wide. If precursor molecules collide with the walls alone, my estimate gives a coated depth $x$ whose ratio $x/d$ to the pore diameter doesn't depend on $d$ at a fixed exposure. What replaces this when the carrier gas is dense enough for gas collisions to matter? By what factor must I raise the exposure to reach the same depth?

## Answer

At fixed depth, the exposure rises by $1+D_K/D_b$, where $D_K$ and $D_b$ are the Knudsen and gas-phase diffusion coefficients. This factor equals $1+\beta/\mathrm{Kn}$, with a coefficient $\beta$ set by the two molecular masses. The derivation follows.

### Premises and conventions

- The pore is a long cylinder of diameter $d=2R$, cross-section $A=\pi d^2/4$ and perimeter $p=\pi d$, so $A/p=d/4$. The film is too thin to change $d$.
- Temperature $T$ and total pressure $P$ are uniform. The carrier gas has no mean flow, and its number density is $N=P/k_BT$.
- The precursor (mass $m_A$) is dilute in the carrier (mass $m_B$). By-products are dilute too and don't affect transport.
- The precursor density at the mouth is held at $n_0=P_A/k_BT$. Exposure means $P_At$.
- A saturated wall has taken up $q$ precursor molecules per area. It then re-emits every arriving molecule diffusely, with the cosine law.
- Uptake on fresh wall is irreversible and so fast that the reaction zone is thin compared with $x$. The precursor density is therefore zero at a sharp front.
- $\mathrm{Kn}=\lambda/d$, where $\lambda$ is the mean free path of a precursor molecule in the carrier.

### Step 1: wall collisions alone

Let the precursor density vary slowly and linearly along the axis $z$, with gradient $n'$. A diffuse wall element emits like a gas at the local density $n(z)$. The linear profile is consistent with zero net uptake, because contributions from either side of a wall element cancel in their deviation from $n(z)$.

At a point in a cross-section, a molecule travelling at angle $\theta$ to the axis left the wall a distance $\rho/\sin\theta$ back, where $\rho$ is that distance projected onto the cross-section. The uniform part of the density carries no net flux. With $\bar v=\sqrt{8k_BT/\pi m_A}$, the remainder gives

$$
J=-\frac{\bar v}{4\pi}\,n'\int_0^\pi\cos^2\theta\,d\theta\left\langle\int_0^{2\pi}\rho\,d\varphi\right\rangle .
$$

The factor $\sin\theta$ of the solid angle has cancelled the one in the path length. The first integral is $\pi/2$. For the average over the cross-section, fix $\varphi$ and divide the disc into parallel chords of length $\ell=2\sqrt{R^2-y^2}$. Integrating $\rho$ along a chord gives $\ell^2/2$, so

$$
\left\langle\int_0^{2\pi}\rho\,d\varphi\right\rangle
=\frac{2\pi}{\pi R^2}\int_{-R}^{R}2(R^2-y^2)\,dy=\frac{16R}{3}.
$$

Hence $J=-D_Kn'$ with

$$
D_K=\frac{2R\bar v}{3}=\frac{d\,\bar v}{3}.
$$

### Step 2: carrier collisions alone

Treat the molecules as hard spheres whose centres are a distance $\sigma$ apart at contact. Let the precursor have a Maxwell distribution shifted by a small drift velocity $u$. The relative velocity $\mathbf g$ then has a Maxwell distribution with reduced mass $m_r=m_Am_B/(m_A+m_B)$, also shifted by $u$.

Hard spheres scatter isotropically in the centre-of-mass frame, so a precursor molecule loses momentum $m_r\mathbf g$ on average per collision. Collisions occur at rate $N\pi\sigma^2g$. To first order in $u$, the shift multiplies the unshifted distribution by $1+m_rug_z/k_BT$. The drag is therefore

$$
F=N\pi\sigma^2m_r\langle g\,g_z\rangle
=N\pi\sigma^2\frac{m_r^2u}{3k_BT}\langle g^3\rangle_0
=\frac43N\pi\sigma^2m_rv_r\,u ,
$$

where $v_r=\sqrt{8k_BT/\pi m_r}$ and $\langle g^3\rangle_0=4k_BTv_r/m_r$.

The partial-pressure gradient supplies a force $-k_BTn'/n$ per molecule. Equating it to $F$ and using $J=nu$ gives $J=-D_bn'$ with

$$
D_b=\frac{3k_BT}{4\pi N\sigma^2m_rv_r}=\frac{3v_r}{32N\sigma^2}.
$$

Since $N=P/k_BT$, $D_b$ is proportional to $1/P$ at fixed temperature.

### Step 3: both kinds of collision

Written as a force balance, either mechanism alone exerts a drag $k_BTu/D_i$ on a molecule. I now take as a further premise that the two drags add:

$$
-\frac{k_BT}{n}n'=k_BT\,u\left(\frac1{D_K}+\frac1{D_b}\right).
$$

With $J=nu=-Dn'$, this is the Bosanquet formula

$$
\frac1D=\frac1{D_K}+\frac1{D_b}.
$$

### Step 4: motion of the front

Behind the front the wall takes up nothing more. If the gas stored in the pore is small compared with the adsorbed amount, the flux is nearly uniform along the coated length, and $J=Dn_0/x$. Molecules arriving at the front coat fresh wall:

$$
A\frac{Dn_0}{x}=pq\frac{dx}{dt}.
$$

Integration from $x(0)=0$ gives

$$
x^2=\frac{2Dn_0t}{q}\frac Ap=\frac{Dn_0t\,d}{2q}.
$$

The storage condition can be checked against the full diffusion equation. Its solution with density $n_0$ at the mouth and zero at the front is

$$
n(z,t)=n_0\left[1-\frac{\operatorname{erf}\!\left(z/2\sqrt{Dt}\right)}{\operatorname{erf}\xi}\right],\qquad x=2\xi\sqrt{Dt}.
$$

The uptake balance $-ADn'(x)=pq\,dx/dt$ fixes $\xi$:

$$
\sqrt\pi\,\xi e^{\xi^2}\operatorname{erf}\xi=S,\qquad
S=\frac{n_0A}{qp}=\frac{n_0d}{4q}.
$$

For $S\to0$ the left side tends to $2\xi^2$. Then $x^2=4\xi^2Dt\to2SDt$, which is the result above. The condition is thus $S\ll1$.

### Step 5: express the factor through Kn

The mean free path is the mean speed divided by the collision rate:

$$
\lambda=\frac{\bar v}{N\pi\sigma^2v_r}
=\frac{1}{N\pi\sigma^2\sqrt{1+m_A/m_B}} .
$$

Eliminating $N\sigma^2$ from $D_b$, and using $v_r^2/\bar v^2=(m_A+m_B)/m_B$, gives

$$
D_b=\frac{3\pi}{32}\,\frac{m_A+m_B}{m_B}\,\lambda\bar v .
$$

Therefore

$$
\frac{D_K}{D_b}=\frac{\beta}{\mathrm{Kn}},\qquad
\beta=\frac{32}{9\pi}\frac{m_B}{m_A+m_B}.
$$

The simpler estimate $D_b=\lambda\bar v/3$ would give $\beta=1$. For a precursor heavier than the carrier, the mass fraction in $\beta$ is below $1/2$, so $\beta<16/(9\pi)<1$ and the factor is smaller than $1+1/\mathrm{Kn}$.

### Step 6: depth and exposure

Insert $D=D_K/(1+\beta/\mathrm{Kn})$ and $D_K=d\bar v/3$ into the front law:

$$
\boxed{\left(\frac xd\right)^2=\frac{n_0t\,\bar v}{6q}\,\frac{1}{1+\beta/\mathrm{Kn}}}
$$

Solving for the exposure gives

$$
\boxed{P_At=E_K\left(1+\frac{\beta}{\mathrm{Kn}}\right),\qquad
E_K=\frac{6qk_BT}{\bar v}\left(\frac xd\right)^2}
$$

Here $E_K$ is the exposure needed with wall collisions alone. The limits follow at fixed temperature, gas pair, $q$ and exposure:

- **Molecular limit, $\mathrm{Kn}\gg\beta$.** The last factor in the depth formula tends to 1, so $x/d$ is independent of pore size and total pressure.
- **Continuum limit, $\mathrm{Kn}\ll\beta$.** The last factor tends to $\mathrm{Kn}/\beta$. Because $\mathrm{Kn}\propto1/(dP)$, the ratio $x/d$ falls as $(dP)^{-1/2}$.
- **Crossover, $\mathrm{Kn}=\beta$.** The required exposure is $2E_K$.

The pressure law holds the precursor partial pressure fixed while $P$ changes. If you instead fix the precursor fraction and the pulse time, $n_0\propto P$ cancels $D_b\propto1/P$, and the continuum depth is independent of $P$.

### Numerical illustration: your plate

Take a plate 500 µm thick at 500 K, with both faces exposed equally. By symmetry each front must reach the mid-plane, so $x=$ 250 µm and $x/d=$ 25.0. The precursor partial pressure is 2 Pa.

The remaining inputs are assumed parameters of a model gas pair and surface: $m_A=$ 100 amu, $m_B=$ 28 amu, $\sigma=$ 0.5 nm and $q=$ 3 molecules per nm². They give $\bar v=$ 325 m/s, $\beta=$ 0.248 and $E_K=$ 0.239 Pa s.

The table gives the exposure and pulse time needed to reach the mid-plane. The last column gives the depth reached if the exposure is left at $E_K$.

| $P$ (Pa) | Kn | $1+\beta/\mathrm{Kn}$ | Exposure (Pa s) | Pulse (s) | Depth at $E_K$ (µm) |
|---:|---:|---:|---:|---:|---:|
| 100 | 4.11 | 1.06 | 0.253 | 0.127 | 243 |
| 1000 | 0.411 | 1.60 | 0.382 | 0.191 | 198 |
| 10000 | 0.0411 | 7.02 | 1.68 | 0.838 | 94.3 |

The storage ratio is $S=$ 2.41 × 10⁻⁴, and the precursor makes up at most 2.00 % of the gas, consistent with the premises. In the middle row, setting $\beta=1$ would give an exposure factor of 3.43 instead of 1.60. The first two rows lie on the molecular side of the crossover and the third on the continuum side. For this model plate, raising the total pressure from 100 to 10000 Pa multiplies the required exposure by 6.62.